# Metropolis bond switching for a fully coordinated Si/SiO2 network

When silicon oxidises, oxygen enters Si–Si links and turns them into Si–O–Si bridges. In the model used here a relaxed Si–Si bond is 2.35 Å long, while a straight bridge of two 1.60 Å bonds spans 3.20 Å, which is 1.36 times as long. The crystal below holds the in-plane size fixed, so the new oxide can grow upwards but not sideways. It must bend its bridges, carry compressive stress, or change which atoms are neighbours. An atomistic model of the interface should allow the last of these without leaving broken bonds behind. How can a network be rewired so that every silicon keeps four links and every oxygen two, while each network appears with a known probability?

## A rewiring done by hand

Take four silicon sites in a chain, A–B–C–D. Remove the links AB and CD and add AC and BD:

\[
A\!-\!B\!-\!C\!-\!D\quad\longrightarrow\quad A\!-\!C\!-\!B\!-\!D .
\]

Each of the four sites loses one link and gains one, and BC is untouched, so all coordination numbers are unchanged. The same rule applied to the new chain A–C–B–D removes AC and BD and adds AB and CD, which restores the original.

If AB carried an oxygen, let AC carry it afterwards; likewise BD inherits from CD. The oxygen pattern along the chain is then unchanged, and the reverse move restores it too. A second move shifts oxygen: two links that share a silicon site exchange their states, "bridged" and "direct".

Now take a chain of five sites, 1–2–3–4–5, crossing the interface, with two direct links followed by two bridged ones. Refuse every move that touches a site outside it. A switch exchanges the two middle sites of a four-site piece, so it exchanges sites at positions 2 and 3, or at 3 and 4. These exchanges generate all \(3!=6\) orders of the inner sites. Oxygen hops generate all \(\binom{4}{2}=6\) placements of two oxygens on four links. There are 36 networks, few enough to check everything.

**Drawing a move.** Choose "switch" or "hop" with probability 1/2 each. For a switch, draw B from the five sites, C from the four neighbours of B, A from the other three neighbours of B, and D from the other three neighbours of C. A given ordered chain has probability

\[
\frac12\cdot\frac15\cdot\frac14\cdot\frac13\cdot\frac13=\frac1{360}.
\]

Reading the chain backwards, D–C–B–A, gives the same new network, so the switch is proposed with probability \(2/360=1/180\). The reverse switch has the same probability. A draw that is not allowed counts as a step in which the network stays as it is.

**Accepting it.** Accept with probability \(\min(1,e^{-\Delta E/kT})\). For the switch on the first four sites the energies, defined below, are 25.919 eV before and 33.530 eV after. At \(kT=3\) eV, chosen high so that the small test moves freely,

\[
e^{-(33.530-25.919)/3}=e^{-2.537}=0.0791 .
\]

The transition probabilities per step are \(0.0791/180=4.394\times10^{-4}\) upwards and \(1/180=5.556\times10^{-3}\) downwards. The Boltzmann weights, normalised over the 36 networks, are 0.176128 and 0.013931. The two probability flows are

\[
0.176128\times4.394\times10^{-4}=7.74\times10^{-5},\qquad
0.013931\times5.556\times10^{-3}=7.74\times10^{-5}.
\]

They are equal: this is detailed balance for one pair.

**Why refused draws must count.** Suppose one instead draws uniformly from the allowed moves. On the five-site chain there are four allowed switch draws: two four-site pieces, each read in two directions. Each pair of adjacent links with unequal states gives two hop draws. The pattern "direct, direct, bridged, bridged" has one such pair, hence \(4+2=6\) allowed draws. The pattern "direct, bridged, direct, bridged" has three, hence \(4+6=10\). The hop between them would be proposed with probability 2/6 one way and 2/10 the other. Metropolis acceptance balances only the energy factor, so the flows differ by

\[
1-\frac{2/10}{2/6}=1-\frac{6}{10}=0.4
\]

relative to the larger one. The full 36-state matrix for this rule gives a largest imbalance of 0.400, relative to its largest flow. The rule could be repaired by multiplying the acceptance ratio \(e^{-\Delta E/kT}\), inside the minimum, by the count of allowed draws before the move divided by the count after it; keeping refused draws as steps avoids the counting.

## The method in general

**State.** There are \(N\) silicon sites. The bond table lists links \((i,j,\mathbf n,o)\): \(\mathbf n\) is an integer vector saying which periodic copy of \(j\) is bonded to \(i\), and \(o=1\) marks an oxygen bridge. Every site has four links to four different other sites. Oxygen is twofold coordinated by construction, since it exists only as a bridge.

**Image vectors.** With cell edges \(L_\alpha\), the vector from \(i\) to the bonded copy of \(j\) has components \(x_{j\alpha}-x_{i\alpha}+n_\alpha L_\alpha\). Walking from A through B to C adds the cell shifts, so the new links need

\[
\mathbf n_{AC}=\mathbf n_{AB}+\mathbf n_{BC},\qquad
\mathbf n_{BD}=\mathbf n_{BC}+\mathbf n_{CD}.
\]

The reverse switch walks from A through C to B and, because \(\mathbf n_{CB}=-\mathbf n_{BC}\), gives \(\mathbf n_{AC}+\mathbf n_{CB}=\mathbf n_{AB}\). Similarly \(\mathbf n_{CB}+\mathbf n_{BD}=\mathbf n_{CD}\). The old table returns exactly.

**Allowed switches.** A, B, C, D must be different sites, and neither AC nor BD may already be linked. The reverse is then allowed as well: two sites share at most one link, so once AB and CD are removed those pairs are free.

**Symmetric proposals.** In a switch attempt each ordered chain has probability \(1/(N\cdot4\cdot3\cdot3)=1/(36N)\); in a hop attempt each ordered pair of links at a site has probability \(1/(N\cdot4\cdot3)=1/(12N)\). These numbers are the same in every state because every site has four neighbours. Preserved coordination is thus also what makes the sampling simple. Each draw leading from table \(i\) to table \(j\) has a partner leading back with equal probability: chain ABCD is paired with ACBD, and a hop with itself. Summing over draws gives \(Q_{ij}=Q_{ji}\).

**Detailed balance.** Let \(w_i=e^{-E_i/kT}\) and take \(E_j\ge E_i\). Then

\[
w_iT_{ij}=e^{-E_i/kT}\,Q_{ij}\,e^{-(E_j-E_i)/kT}
=e^{-E_j/kT}\,Q_{ji}=w_jT_{ji},
\]

where the last step uses that the downhill move is accepted with probability one. On a finite set define \(\pi_i=w_i/\sum_kw_k\). Summing over \(i\) gives \(\sum_i\pi_iT_{ij}=\pi_j\sum_iT_{ji}=\pi_j\), so the Boltzmann distribution is stationary. Reaching it also requires that the moves connect all states, as they do for the 36 networks.

In a full periodic cell, each switch adds image vectors, which can therefore keep growing, so the set of tables need not be finite. The pairwise equality still holds, but a normalised \(\pi\) is then not guaranteed. Refusing moves beyond a chosen bound on \(\mathbf n\) makes the set finite without spoiling the symmetry.

## The energy and the stress

The energy is Keating-like: it penalises departures from ideal bond lengths and angles,

\[
\begin{aligned}
E={}&\tfrac12\sum_{\text{bonds}}k_b(r-b_0)^2
+\tfrac12\sum_{\text{angles}}k_\theta(\cos\theta-\cos\theta_0)^2\\
&+\tfrac12\sum_{\substack{\text{non-bonded}\\ r<r_c}}k_r(r_c-r)^2
+\sum_{\text{Si}}\epsilon(m).
\end{aligned}
\]

The round model parameters are \(k_b=10\) and 30 eV/Å\(^2\) for Si–Si and Si–O; \(k_\theta=4\) eV with \(\cos\theta_0=-1/3\) at silicon; \(k_\theta=1\) eV with \(\cos\theta_0=-1\) at oxygen; and \(k_r=5\) eV/Å\(^2\) with \(r_c=2.6\) Å for O–O and 3.0 Å for other pairs. The last term assigns 0, 0.5, 0.5, 0.25 and 0 eV to a silicon with \(m=0,\dots,4\) oxygen neighbours. It depends on the table alone and exerts no force.

For an angle between vectors \(\mathbf d_p=r_p\mathbf u_p\) and \(\mathbf d_q=r_q\mathbf u_q\) pointing away from the central atom, write \(c=\mathbf d_p\cdot\mathbf d_q/(r_pr_q)\). Since \(\partial r_p/\partial\mathbf d_p=\mathbf u_p\), the quotient rule gives

\[
\frac{\partial c}{\partial\mathbf d_p}
=\frac{\mathbf d_q}{r_pr_q}-\frac{\mathbf d_p\cdot\mathbf d_q}{r_p^2r_q}\,\mathbf u_p
=\frac{\mathbf u_q-c\,\mathbf u_p}{r_p}.
\]

Multiplying by \(k_\theta(c-\cos\theta_0)\) gives the angle term's gradient. The bond term contributes \(k_b(r-b_0)\mathbf u\), the repulsion \(-k_r(r_c-r)\mathbf u\).

A uniform strain \(\varepsilon_\alpha\) changes every vector component \(d_\alpha\) to \((1+\varepsilon_\alpha)d_\alpha\). By the chain rule, with the sum over bonds and repelling pairs,

\[
\sigma_{\alpha\alpha}=\frac1V\frac{\partial E}{\partial\varepsilon_\alpha}
=\frac1V\sum_{\mathbf d}\frac{\partial E}{\partial d_\alpha}\,d_\alpha .
\]

Positive values mean tension. At a relaxed minimum the atoms' own readjustment adds nothing at first order, because the forces vanish. Forces and strain derivatives were tested against finite differences of \(E\).

For each table, \(E\) is minimised over the atomic positions and the cell height. The free height removes the normal stress; the in-plane edge stays at 7.675 Å, set by crystalline silicon.

## One table, one energy

The proof used a single number \(E_i\) for each table. A relaxed energy does not provide this automatically, because one table can have several local minima. The natural shortcut is to begin each relaxation from the geometry left by the previous step. To measure its effect, a single switch was made and undone in each of six separate loops starting from the reference minimum, each relaxation inheriting silicon positions and cell height, with oxygens placed afresh near the middle of their links. The final table was the initial one, yet its energy differed from the reference value by between −2.57 and +0.42 eV. At \(kT=0.25\) eV a discrepancy of 2.57 eV changes a Boltzmann factor by \(e^{2.57/0.25}=e^{10.3}\approx3\times10^4\). Detailed balance is then not assured.

The remedy used here is to start every relaxation from the same reference silicon positions, with oxygens at the link midpoints plus a small displacement fixed for each pair of sites. The minimiser is deterministic, so \(E\) is a function of the labelled table. That suffices for detailed balance, even if the minimisation stops slightly early.

The price is visible in the same numbers. A value 2.57 eV below the reference shows that the reference minimum is not the lowest one for that table. Networks that differ only by relabelling equivalent sites may also receive different energies. The sampling is correct for this \(E\), which is not the global minimum energy of each network. How well the scheme works when sites have moved far from their reference positions was not measured.

## What the checks show

For the 36 networks, the full transition matrix satisfies detailed balance to rounding error, and its stationary vector agrees with the Boltzmann weights to the same level. Drawing only from allowed moves shifts the worst stationary weight by 0.045.

The random sampler was tested separately through its mean energy over \(n=200\,000\) steps. Successive steps are correlated. With \(f_i=E_i-\langle E\rangle\) and \(C_t=\sum_i\pi_if_i(T^tf)_i\), the variance of the mean for a long run is

\[
s^2\simeq\frac1n\Big(C_0+2\sum_{t\ge1}C_t\Big)
=\frac1n\Big(2\sum_i\pi_if_iz_i-\sum_i\pi_if_i^2\Big),
\qquad z=\sum_{t\ge0}T^tf .
\]

The second form follows because \(\sum_i\pi_if_iz_i=\sum_{t\ge0}C_t\) counts \(C_0\) once, so doubling it counts \(C_0\) once too often. The result is \(s=0.13\) eV. The run gave 26.77 eV and the Boltzmann sum 26.74 eV, a difference of about 0.2 standard errors. The run visited 29 of the 36 states, so it tests the mean energy and not each rare state.

Coordination was tested in the limit \(kT\to\infty\), where every allowed move is accepted. Of 10 000 proposals, 4441 switches and 2519 hops changed the table. After each change all sites still had four links, and each switch was undone exactly by its reverse. Of the 64 original neighbour pairs, 5 remained. If all partners were equally likely, a pair would be linked with probability 4/31, leaving about \(64\times4/31=8.3\). The original neighbourhood is essentially gone, while the coordination is intact. This tests the bookkeeping only. Each switch adds image vectors, and with no energy to oppose their growth the links soon span many cells, so the scrambled table is not a usable atomic structure.

## A short run on an interface

The cell has eight (001) layers of four silicon atoms, with oxygen in every link of four consecutive gaps: 32 Si, 32 O and, through periodicity, two interfaces. Relaxed from the reference geometry, it has energy 25.92 eV and in-plane stresses of −12.7 and −12.8 GPa, averaged over silicon and oxide together. These values belong to the minimum reached; another minimum of the same table can have a different energy and stress. The sign is that expected from the lateral misfit, but the size comes mostly from the repulsion term: it contributes about −13.2 GPa to \(\sigma_{xx}\), bonds and angles together +0.6 GPa, and relaxing without it leaves −3.9 and −5.1 GPa. The bridges bend to 130° on average, although the model prefers 180°. This oxide is far denser than a real one. The four silicon gaps keep 5.43 Å of the 13.72 Å cell height, leaving 8.29 Å for 16 SiO\(_2\) units, or 3.27 g/cm\(^3\), against about 2.2 g/cm\(^3\) for amorphous silica. The stresses describe this crystalline starting network under this energy, not thermal oxide, whose stress is a few tenths of a GPa.

The run made 80 proposals at \(kT=1\) eV (about 11 600 K) and 80 at 0.25 eV (about 2900 K). These are sampling temperatures, not furnace temperatures, and the steps carry no time scale. Detailed balance holds within each stage, not across the change of temperature. The hot stage accepted 1 of 37 allowed switches and 2 of 7 hops; the cooler stage accepted 0 of 48 and 1 of 8. That last hop raised the energy from 25.86 to 26.18 eV, an event of probability \(e^{-0.315/0.25}=0.28\) once proposed.

The final energy is 0.26 eV above the start. The oxidation counts show where it went. Initially eight silicon atoms had two oxygen neighbours, costing \(8\times0.5=4.0\) eV. At the end one atom with one oxygen and one with three have been added, costing \(4.0+0.5+0.25=4.75\) eV. The suboxide term rose by 0.75 eV, so the elastic and repulsive terms together fell by about 0.49 eV.

The in-plane stresses became −4.0 and −10.2 GPa. This large change cannot be credited to the one accepted switch: hops also occurred, and the same table can relax into minima separated by more than 2 eV. One short run does not separate these causes.

The bond table ends with fourfold silicon and twofold oxygen throughout. Counting neighbours by distance instead, with cutoffs of 2.7 Å for Si–Si and 2.0 Å for Si–O, gives a different number for 2 of the 64 atoms; at the start it was none. This would fit a single pair, either a stretched bond or two unbonded atoms pressed close together. "Defect-free" is therefore a statement about the table. Strain, suboxide atoms and doubtful distances remain possible, and a network meant for further use needs a geometric check as well.

With one switch accepted, this is still nearly the crystalline starting network, not an amorphous oxide. In the limit \(kT\to0\) uphill moves vanish and the walk can remain trapped; at high \(kT\) it scrambles the silicon crystal along with the oxide. A production run needs many more proposals between these limits, and can refuse switches deep in the crystal by a fixed list of sites, as the five-site chain did, without losing detailed balance. The numerical output below gives the remaining bond statistics.

## Computed results

```
Si atoms = 32, O atoms = 32, links = 64
bond lengths Si-Si, Si-O = 2.35, 1.6 A
stretch constants Si-Si, Si-O = 10.0, 30.0 eV/A^2
angle constants at Si, O = 4.0, 1.0 eV
repulsion constant = 5.0 eV/A^2, cutoffs: O-O 2.6 A, other pairs 3.0 A
suboxide energies for 0..4 O neighbours = [0.0, 0.5, 0.5, 0.25, 0.0] eV
Si lattice constant = 5.4271 A, in-plane cell = 7.6751 A
force test: finite-difference mismatch = 2.4e-08 eV/A
scramble: proposals = 10000, switches = 4441, oxygen hops = 2519
scramble: original neighbour pairs left = 5 of 64
finite test: states = 36, kT = 3.0 eV
finite test: lowest, highest energy = 25.182, 54.430 eV
one switch: energy before, after = 25.919, 33.530 eV
one switch: acceptance forward, back = 0.07910, 1.00000
one switch: Boltzmann weights = 0.176128, 0.013931
one switch: T forward, back = 4.3942e-04, 5.5556e-03
one switch: flux forward, back = 7.739483e-05, 7.739483e-05
relative flux imbalance, symmetric draw = 1.5e-16
largest error of stationary weight, symmetric draw = 3.1e-16
valid-only draw: valid moves per state = 6 to 10
valid-only draw: relative flux imbalance = 0.400
valid-only draw: largest error of stationary weight = 0.0448
random run: steps = 200000, states visited = 29
mean energy: Boltzmann = 26.7398 eV, run = 26.7674 eV
mean energy: predicted standard error of run = 0.1294 eV
history test: return energy minus reference, 6 loops = -2.5664 to 0.4240 eV
run at kT = 1.0 eV (11605 K): proposals = 80, end energy = 25.861 eV
  switches accepted/valid = 1/37, hops = 2/7
run at kT = 0.25 eV (2901 K): proposals = 80, end energy = 26.176 eV
  switches accepted/valid = 0/48, hops = 1/8
start: energy = 25.919 eV, cell height = 13.722 A
start: Si with 0,1,2,3,4 O neighbours = [12, 0, 8, 0, 12]
start: Si-Si mean, s.d. = 2.378, 0.070 A
start: Si-O mean, s.d. = 1.609, 0.021 A
start: Si-O-Si angle mean, s.d. = 129.6, 11.8 deg
start: stress xx, yy, zz = -12.67, -12.78, -0.00 GPa
start: atoms whose distance count differs from bond table = 0
final: energy = 26.176 eV, cell height = 13.812 A
final: Si with 0,1,2,3,4 O neighbours = [11, 1, 8, 1, 11]
final: Si-Si mean, s.d. = 2.395, 0.094 A
final: Si-O mean, s.d. = 1.611, 0.020 A
final: Si-O-Si angle mean, s.d. = 130.8, 13.9 deg
final: stress xx, yy, zz = -4.04, -10.24, 0.00 GPa
final: atoms whose distance count differs from bond table = 2
```
